# One-Electron X2C Decoupling: Renormalization, Cubic Cost and Atom-Block Localization: a numerical check

```python
"""
One-electron exact two-component (X2C) decoupling, its cost, and its local form.

Result under test: with overlap S, kinetic matrix T, nuclear attraction V and
W = <p mu|V . |p nu>, the matrix Dirac problem
    D = [[V, T], [T, W/(4c^2) - T]],   metric = diag(S, T/(2c^2))
has positive-energy eigenvectors that define U = (R; X R), U^+ metric U = S,
and h = U^+ D U has exactly the upper half of the Dirac energies in the metric S.
Cost in multiplications: (11 k + 21) n^3 when a diagonalization of order m
costs k m^3.  With one U per atom (n_A functions each) the cost becomes
(11 k + 15) sum n_A^3 + 6 n sum n_A^2.
Hartree atomic units throughout; c is the speed of light.
"""
import math
import numpy as np
import scipy.linalg as sla
from scipy import constants
from pyscf import gto, scf

C_LIGHT = 1.0 / constants.fine_structure
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
SWEEPS = 10                      # fixed number of cyclic Jacobi sweeps


def dag(m):
    return m.conj().T


def power(m, exponent):
    w, u = np.linalg.eigh(m)
    return (u * w**exponent) @ dag(u)


def decoupling(S, T, V, W, c, eigen=np.linalg.eigh):
    """Return large part R, small part X R, and the upper half of the energies."""
    n = len(S)
    s, P = eigen(S)
    s_inv = (P * s**-0.5) @ dag(P)
    s_half = (P * s**0.5) @ dag(P)
    t, Q = eigen(T)
    root = math.sqrt(2.0) * c
    K = Q * (root * t**-0.5)     # orthonormal small-component basis
    LL = s_inv @ V @ s_inv
    LS = s_inv @ (Q * (root * t**0.5))
    SS = dag(K) @ W @ K / (4 * c**2) - 2 * c**2 * np.eye(n)
    dirac = np.block([[LL, LS], [dag(LS), SS]])
    energy, vectors = eigen(dirac)
    A, B = vectors[:n, n:], vectors[n:, n:]
    g, G = eigen(A @ dag(A))
    Z = (G * g**-0.5) @ dag(G) @ A           # unitary polar factor of A
    Y = dag(Z) @ s_half
    return s_inv @ (A @ Y), K @ (B @ Y), energy[n:]


def transform(blocks, parts, T, V, W, c):
    """h = U^+ D U for a U that is diagonal in the given blocks."""
    low = W / (4 * c**2) - T
    h = np.zeros_like(V)
    for i, (Li, Si) in zip(blocks, parts):
        for j, (Lj, Sj) in zip(blocks, parts):
            top_row = V[i, j] @ Lj + T[i, j] @ Sj
            low_row = T[i, j] @ Lj + low[i, j] @ Sj
            h[i, j] = dag(Li) @ top_row + dag(Si) @ low_row
    return h


def local_parts(blocks, S, T, V, W, c, eigen=np.linalg.eigh):
    return [decoupling(S[b, b], T[b, b], V[b, b], W[b, b], c, eigen)[:2]
            for b in blocks]


def projected(X, S, T, V, W, c):
    """Dirac matrix and metric projected on the space (1; X)."""
    L = V + T @ X + X.T @ T + X.T @ (W / (4 * c**2) - T) @ X
    return (L + L.T) / 2, S + X.T @ T @ X / (2 * c**2)


def integrals(mol):
    return tuple(mol.intor(name) for name in
                 ("int1e_ovlp", "int1e_kin", "int1e_nuc", "int1e_pnucp"))


def hcl(distance, basis):
    return gto.M(atom=[("Cl", (0, 0, 0)), ("H", (0, 0, distance))],
                 unit="Bohr", basis=basis, verbose=0)


def atom_blocks(mol):
    return [slice(int(a), int(b)) for a, b in mol.aoslice_by_atom()[:, 2:4]]


# ---------- HCl: full decoupling against direct Dirac diagonalization -------
c = C_LIGHT
distance = 2.4
mol = hcl(distance, "unc-cc-pvdz")
mats = integrals(mol)
S, T, V, W = mats
n = len(S)
R, XR, e_polar = decoupling(*mats, c)
h_full = transform([slice(0, n)], [(R, XR)], T, V, W, c)
h_full = (h_full + h_full.T) / 2

low_block = W / (4 * c**2) - T
zero = np.zeros((n, n))
dirac_ao = np.block([[V, T], [T, low_block]])
metric_ao = np.block([[S, zero], [zero, T / (2 * c**2)]])
e_dirac, vec = sla.eigh(dirac_ao, metric_ao)
e_plus = e_dirac[n:]
e_x2c = sla.eigh(h_full, S, eigvals_only=True)
spectrum_error = np.max(np.abs(e_x2c - e_plus) / (1 + np.abs(e_plus)))
assert spectrum_error < 1e-7
assert np.max(np.abs(R.T @ S @ R + XR.T @ T @ XR / (2 * c**2) - S)) < 1e-8

# X from the eigenvector blocks, R from the matrix square roots
X = np.linalg.solve(vec[:n, n:].T, vec[n:, n:].T).T
L, S_tilde = projected(X, *mats, c)
s_half, s_inv = power(S, 0.5), power(S, -0.5)
R_text = s_inv @ power(s_inv @ S_tilde @ s_inv, -0.5) @ s_half
scale_h = np.max(np.abs(h_full))
assert np.max(np.abs(R_text - R)) < 1e-6
assert np.max(np.abs(R_text.T @ L @ R_text - h_full)) < 1e-7 * scale_h
riccati = (T + low_block @ X
           - T @ X @ np.linalg.solve(S, V + T @ X) / (2 * c**2))
assert np.max(np.abs(riccati)) < 1e-6 * np.max(np.abs(T))
e_unnormalized = sla.eigh(L, S, eigvals_only=True)[0]
assert abs(e_unnormalized - e_plus[0]) > 1e-3

# the symmetric renormalization changes the large component least
rng = np.random.default_rng(1)
R_orth = s_half @ R @ s_inv
least = np.linalg.norm(R_orth - np.eye(n))
for size in (0.003, 0.03, 0.3):
    k = rng.standard_normal((n, n))
    turned = R_orth @ sla.expm(size * (k - k.T))
    assert np.linalg.norm(turned - np.eye(n)) > least

# ---------- spinor version against the analytic Dirac levels ----------------
charge = 17
shells = [[l, [2.0 * 2.2**k, 1.0]] for l in (0, 1) for k in range(20)]
ion = gto.M(atom="Cl 0 0 0", basis={"Cl": shells}, spin=1, verbose=0)
S4, V4, W4 = (ion.intor(name) for name in
              ("int1e_ovlp_spinor", "int1e_nuc_spinor", "int1e_spnucsp_spinor"))
T4 = ion.intor("int1e_spsp_spinor") / 2
L4, X4, _ = decoupling(S4, T4, V4, W4, c)
h4 = transform([slice(0, len(S4))], [(L4, X4)], T4, V4, W4, c)
levels = sla.eigh((h4 + dag(h4)) / 2, S4, eigvals_only=True)


def dirac_level(radial_nodes, k):
    za = charge / c
    ratio = za / (radial_nodes + math.sqrt(k * k - za * za))
    return c**2 * (1 / math.sqrt(1 + ratio**2) - 1)


exact_1s, exact_p1, exact_p3 = (dirac_level(0, 1), dirac_level(1, 1),
                                dirac_level(0, 2))
assert np.max(np.abs(levels[0:2] - exact_1s)) < 2e-3
assert np.max(np.abs(levels[2:6] - exact_p1)) < 2e-3
assert np.max(np.abs(levels[6:10] - exact_p3)) < 2e-3

# ---------- local decoupling -------------------------------------------------
blocks = atom_blocks(mol)
sizes = [b.stop - b.start for b in blocks]
parts = local_parts(blocks, *mats, c)
h_local = transform(blocks, parts, T, V, W, c)
h_local = (h_local + h_local.T) / 2
X_local = sla.block_diag(*[small @ np.linalg.inv(large)
                           for large, small in parts])
L_loc, S_loc = projected(X_local, *mats, c)
R_loc = s_inv @ power(s_inv @ S_loc @ s_inv, -0.5) @ s_half
h_localx = R_loc.T @ L_loc @ R_loc
h_localx = (h_localx + h_localx.T) / 2
e_local = sla.eigh(h_local, S, eigvals_only=True)
e_localx = sla.eigh(h_localx, S, eigvals_only=True)
# interlacing: no projected energy above its exact partner (rounding allowed)
assert np.all(e_localx - e_plus < 1e-6 + 1e-9 * np.abs(e_plus))


def lowest_error(step):
    trial = X + step * (np.eye(n) - X)
    return sla.eigh(*projected(trial, *mats, c), eigvals_only=True)[0] - e_plus[0]


quadratic_ratio = lowest_error(0.04) / lowest_error(0.02)
assert lowest_error(0.04) < 0 and abs(quadratic_ratio - 4) < 0.15


def metric_defect(speed):
    (La, Sa), (Lb, Sb) = local_parts(blocks, *mats, speed)
    a, b = blocks
    return (La.T @ S[a, b] @ Lb + Sa.T @ T[a, b] @ Sb / (2 * speed**2)
            - S[a, b])


a, b = blocks
c_big = 30 * c
defect_formula = (T[a, b] - 0.5 * T[a, a] @ np.linalg.solve(S[a, a], S[a, b])
                  - 0.5 * S[a, b] @ np.linalg.solve(S[b, b], T[b, b])
                  ) / (2 * c_big**2)
defect_big = metric_defect(c_big)
defect_mismatch = (np.linalg.norm(defect_big - defect_formula)
                   / np.linalg.norm(defect_formula))
assert defect_mismatch < 0.03    # next order is about T_max/(2 c_big^2)

far = hcl(40.0, "unc-cc-pvdz")
far_mats = integrals(far)
far_L, far_S, _ = decoupling(*far_mats, c)
far_full = transform([slice(0, n)], [(far_L, far_S)], *far_mats[1:], c)
far_local = transform(blocks, local_parts(blocks, *far_mats, c),
                      *far_mats[1:], c)
far_difference = np.max(np.abs(far_full - far_local))
assert far_difference < 1e-6

# ---------- contracting before or after the decoupling ----------------------
small_mol = hcl(distance, "cc-pvdz")
small_mats = integrals(small_mol)
n_small = len(small_mats[0])
contraction = np.linalg.solve(
    S, gto.intor_cross("int1e_ovlp", mol, small_mol))
assert np.max(np.abs(contraction.T @ S @ contraction - small_mats[0])) < 1e-8
e_after = sla.eigh(contraction.T @ h_full @ contraction, small_mats[0],
                   eigvals_only=True)[0]
e_before = decoupling(*small_mats, c)[2][0]
assert abs(e_before - e_after) > 1e-4

# ---------- Hartree-Fock energies -------------------------------------------
def hartree_fock(h, guess=None):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.get_hcore = lambda *args: h
    energy = mf.kernel(dm0=guess)
    assert mf.converged
    return energy, mf.make_rdm1()


E_nonrel, density = hartree_fock(T + V)
E_full, density = hartree_fock(h_full, density)
E_local, _ = hartree_fock(h_local, density)
E_localx, _ = hartree_fock(h_localx, density)
shift = E_full - E_nonrel
assert shift < 0
assert abs(E_local - E_full) < 1e-2 * abs(shift)
assert abs(E_localx - E_full) < 1e-2 * abs(shift)


# ---------- multiplications tallied while the algorithm runs ----------------
class Tally(np.ndarray):
    """Array that counts the scalar multiplications done with it."""
    count = 0

    def __array_ufunc__(self, ufunc, method, *inputs, **kwargs):
        plain = [np.asarray(x) for x in inputs]
        out = np.asarray(getattr(ufunc, method)(*plain, **kwargs))
        if ufunc is np.multiply:
            Tally.count += out.size
        elif ufunc is np.matmul:
            Tally.count += out.size * plain[0].shape[-1]
        return out.view(Tally)


def jacobi(matrix):
    """Cyclic Jacobi diagonalization: matrix on top, eigenvectors below."""
    m = len(matrix)
    stack = np.vstack([np.asarray(matrix), np.eye(m)]).view(Tally)
    for _ in range(SWEEPS):
        for p in range(m - 1):
            for q in range(p + 1, m):
                gap = float(stack[q, q] - stack[p, p])
                twice = 2 * float(stack[p, q])
                angle = 0.5 * math.atan2(twice if gap >= 0 else -twice,
                                         abs(gap))
                cs, sn = math.cos(angle), math.sin(angle)
                u, v = stack[:, p].copy(), stack[:, q].copy()
                stack[:, p] = cs * u - sn * v
                stack[:, q] = sn * u + cs * v
                u, v = stack[p].copy(), stack[q].copy()
                stack[p] = cs * u - sn * v
                stack[q] = sn * u + cs * v
    values = np.asarray(stack)[:m].diagonal().copy()
    order = np.argsort(values)
    return values[order].view(Tally), stack[m:][:, order]


def model_matrices(size):
    def noise():
        r = 0.02 * rng.standard_normal((size, size))
        return r + r.T
    ramp = np.diag(np.linspace(1.0, 5.0, size))
    return (np.eye(size) + 0.3 * noise(), ramp + noise(),
            -2 * ramp + noise(), -6 * ramp + noise())


kappa = 6 * SWEEPS


def cost_full(size):
    return (11 * kappa + 21) * size**3


def cost_local(block_sizes):
    return ((11 * kappa + 15) * sum(k**3 for k in block_sizes)
            + 6 * sum(block_sizes) * sum(k**2 for k in block_sizes))


per_atom = 8
cost_rows = []
for atoms in (1, 2, 4):
    size = atoms * per_atom
    model = model_matrices(size)
    whole = [slice(0, size)]
    pieces = [slice(k * per_atom, (k + 1) * per_atom) for k in range(atoms)]
    counts = []
    for division in (whole, pieces):
        Tally.count = 0
        counted_parts = local_parts(division, *model, c, jacobi)
        h_counted = transform(division, counted_parts, *model[1:], c)
        counts.append(Tally.count)
        h_lapack = transform(division, local_parts(division, *model, c),
                             *model[1:], c)
        assert np.max(np.abs(h_counted - h_lapack)) < 1e-7
    predicted = (cost_full(size), cost_local([per_atom] * atoms))
    for counted, leading in zip(counts, predicted):
        # terms left out are smaller by 1/(matrix order) <= 1/per_atom
        assert abs(counted / leading - 1) < 1 / per_atom
    cost_rows.append((atoms, counts[0], predicted[0], counts[1], predicted[1]))

# ---------- output -----------------------------------------------------------
print(f"speed of light c = {c:.6f} a.u.")
print(f"HCl distance = {distance:.2f} bohr")
print(f"uncontracted functions: total {n}, Cl {sizes[0]}, H {sizes[1]}")
print(f"contracted cc-pVDZ functions = {n_small}")
print(f"cubic factor (uncontracted/contracted)^3 = {(n / n_small)**3:.2f}")
print("One-electron HCl (bare nuclei), lowest energy, hartree:")
e_nr = sla.eigh(T + V, S, eigvals_only=True)[0]
print(f"  nonrelativistic              {e_nr:.6f}")
print(f"  matrix Dirac                 {e_plus[0]:.6f}")
print(f"  X2C                          {e_x2c[0]:.6f}")
print(f"  L with metric S (no R)       {e_unnormalized:.6f}")
print(f"  local U                      {e_local[0]:.6f}")
print(f"  local X, global R            {e_localx[0]:.6f}")
print(f"  decoupled, then contracted   {e_after:.6f}")
print(f"  contracted, then decoupled   {e_before:.6f}")
print(f"largest scaled X2C-Dirac spectrum difference = {spectrum_error:.1e}")
print(f"energy-error ratio on halving the X error = {quadratic_ratio:.3f}")
print(f"largest (local X - exact) energy = {np.max(e_localx - e_plus):.1e} hartree")
print(f"most negative (local X - exact) = {np.min(e_localx - e_plus):.2e} hartree")
print("Cl16+ spinor X2C / analytic Dirac, hartree:")
print(f"  1s1/2  {levels[0]:.5f} / {exact_1s:.5f}")
print(f"  2p1/2 and 2s1/2  {np.mean(levels[2:6]):.5f} / {exact_p1:.5f}")
print(f"  2p3/2  {np.mean(levels[6:10]):.5f} / {exact_p3:.5f}")
print(f"largest metric defect of local U, HCl = {np.max(np.abs(metric_defect(c))):.2e}")
print(f"defect formula mismatch at 30 c = {100 * defect_mismatch:.2f} %")
print(f"largest |h_local - h_full| at 40 bohr = {far_difference:.1e} hartree")
print("Hartree-Fock energies of HCl, hartree:")
print(f"  nonrelativistic      {E_nonrel:.7f}")
print(f"  full X2C             {E_full:.7f}")
print(f"  local U              {E_local:.7f}")
print(f"  local X, global R    {E_localx:.7f}")
print(f"relativistic shift = {shift:.6f} hartree = {shift * HARTREE_EV:.3f} eV")
print(f"error of local U = {1e6 * (E_local - E_full):.3f} microhartree")
print(f"error of local X, global R = {1e6 * (E_localx - E_full):.3f} microhartree")
print(f"Jacobi sweeps = {SWEEPS}, kappa = {kappa}")
print(f"full cost / n^3 = {cost_full(1)} multiplications")
print(f"share of the order-2n diagonalization = {8 * kappa / cost_full(1):.3f}")
print(f"HCl leading cost: full {cost_full(n):.4e}, local {cost_local(sizes):.4e}")
print(f"HCl local/full cost ratio = {cost_local(sizes) / cost_full(n):.3f}")
print(f"dense model, {per_atom} functions per atom, multiplications:")
print("  atoms | full counted, leading | local counted, leading")
for row in cost_rows:
    print("  %d | %d, %d | %d, %d" % row)
print(f"equal atoms where transformation = decoupling: {(11 * kappa + 15) / 6:.1f}")
print("ALL CHECKS PASSED")
```

Output:

```
speed of light c = 137.035999 a.u.
HCl distance = 2.40 bohr
uncontracted functions: total 48, Cl 41, H 7
contracted cc-pVDZ functions = 23
cubic factor (uncontracted/contracted)^3 = 9.09
One-electron HCl (bare nuclei), lowest energy, hartree:
  nonrelativistic              -144.915383
  matrix Dirac                 -145.474812
  X2C                          -145.474812
  L with metric S (no R)       -146.040971
  local U                      -145.474812
  local X, global R            -145.474812
  decoupled, then contracted   -145.279212
  contracted, then decoupled   -145.363837
largest scaled X2C-Dirac spectrum difference = 9.5e-12
energy-error ratio on halving the X error = 3.968
largest (local X - exact) energy = 7.5e-12 hartree
most negative (local X - exact) = -3.58e-06 hartree
Cl16+ spinor X2C / analytic Dirac, hartree:
  1s1/2  -145.06024 / -145.06027
  2p1/2 and 2s1/2  -36.30005 / -36.30015
  2p3/2  -36.15975 / -36.15981
largest metric defect of local U, HCl = 2.74e-05
defect formula mismatch at 30 c = 2.52 %
largest |h_local - h_full| at 40 bohr = 2.4e-11 hartree
Hartree-Fock energies of HCl, hartree:
  nonrelativistic      -460.0899378
  full X2C             -461.5010885
  local U              -461.5010716
  local X, global R    -461.5010886
relativistic shift = -1.411151 hartree = -38.399 eV
error of local U = 16.923 microhartree
error of local X, global R = -0.111 microhartree
Jacobi sweeps = 10, kappa = 60
full cost / n^3 = 681 multiplications
share of the order-2n diagonalization = 0.705
HCl leading cost: full 7.5313e+07, local 4.7251e+07
HCl local/full cost ratio = 0.627
dense model, 8 functions per atom, multiplications:
  atoms | full counted, leading | local counted, leading
  1 | 322128, 348672 | 322128, 348672
  2 | 2683168, 2789376 | 650400, 703488
  4 | 21890112, 22315008 | 1325376, 1431552
equal atoms where transformation = decoupling: 112.5
ALL CHECKS PASSED
```
